# Precursor depletion between two closely spaced reactive wafers: verification in Python

```python
"""
Result under test: two facing reactive wafers (radius R, gap s, wall velocity k,
gas diffusivity D) fed by diffusion from the rim have the centre-to-edge growth
ratio 1/I0(phi), phi = R*sqrt(2k/(D s)), when s << R and k s/D << 1.
I0, I1: modified Bessel functions. Lengths in cm, times in s unless labelled.
The full two-dimensional diffusion problem is solved numerically as the judge.
Further checks: finite-gap correction, gas released by SiH4 -> Si + 2 H2,
finite mean free path, and temperature difference across the wafer.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import i0, i1


def thiele(radius, gap, k_wall, diffusivity):
    return radius * np.sqrt(2 * k_wall / (diffusivity * gap))


def full_gap_solution(aspect, biot_bottom, biot_top, nr=300, nz=20):
    """Finite volumes; unit gap, unit D, radius = aspect, rim value 1.
    Returns radii, bottom-wall concentration, and its value at the centre."""
    dr, dz = aspect / nr, 1.0 / nz
    r = (np.arange(nr) + 0.5) * dr
    faces = np.arange(1, nr) * dr / dr
    diag_r = np.zeros(nr)
    diag_r[:-1] += faces
    diag_r[1:] += faces
    rim = 2 * aspect / dr
    diag_r[-1] += rim
    radial = diags([-faces, diag_r, -faces], [-1, 0, 1])
    diag_z = np.full(nz, 2 / dz)
    diag_z[0] = 1 / dz + biot_bottom / (1 + biot_bottom * dz / 2)
    diag_z[-1] = 1 / dz + biot_top / (1 + biot_top * dz / 2)
    off = np.full(nz - 1, -1 / dz)
    axial = diags([off, diag_z, off], [-1, 0, 1])
    matrix = kron(radial, dz * identity(nz)) + kron(diags(r * dr), axial)
    source = np.zeros((nr, nz))
    source[-1, :] = rim * dz
    conc = spsolve(matrix.tocsc(), source.ravel()).reshape(nr, nz)
    wall = conc[:, 0] / (1 + biot_bottom * dz / 2)
    centre = wall[0] - (wall[1] - wall[0]) / 8
    return r, wall, centre


def lowest_mode_ratio(aspect, biot):
    """Centre-to-edge ratio from the slowest-decaying mode across the gap."""
    x = brentq(lambda q: q * np.sin(q) - biot / 2 * np.cos(q), 1e-9, np.pi / 2)
    weight = 2 * np.sin(x) * np.cos(x) / (x + np.sin(x) * np.cos(x))
    return weight / i0(2 * x * aspect)


def ratio_with_released_gas(phi, y_edge):
    """Solves lap ln(1+y) = phi^2 y on the unit disc; returns y(0)/y(1)."""
    def rhs(r, w):
        return np.vstack((w[1], phi**2 * np.expm1(y_edge * w[0]) / y_edge))

    w_edge = np.log1p(y_edge) / y_edge

    def ends(wa, wb):
        return np.array([wa[1], wb[0] - w_edge])

    r = np.linspace(0, 1, 201)
    guess = np.vstack((i0(phi * r), phi * i1(phi * r))) * w_edge / i0(phi)
    sol = solve_bvp(rhs, ends, r, guess, S=np.array([[0.0, 0.0], [0.0, -1.0]]),
                    tol=1e-7, max_nodes=20000)
    assert sol.success
    return np.expm1(y_edge * sol.y[0, 0]) / y_edge


def flight_diffusivity(gap_over_path, particles=40000, events=200, skip=60):
    """In-plane diffusivity over its bulk value, from simulated free flights:
    isotropic gas collisions, cosine-law re-emission at both walls.
    Azimuth is fresh after every event, so squared steps simply add."""
    rng = np.random.default_rng(7)
    z = rng.random(particles) * gap_over_path
    mu = rng.uniform(-1, 1, particles)
    sum_sq = sum_path = 0.0
    for event in range(events):
        free = rng.exponential(1.0, particles)
        room = np.where(mu > 0, gap_over_path - z, z)
        to_wall = room / np.maximum(np.abs(mu), 1e-14)
        hit = to_wall < free
        path = np.where(hit, to_wall, free)
        if event >= skip:
            sum_sq += np.sum(path**2 * (1 - mu**2))
            sum_path += np.sum(path)
        up = mu > 0
        z = np.where(hit, np.where(up, gap_over_path, 0.0), z + mu * path)
        z = np.clip(z, 0.0, gap_over_path)
        emitted = np.sqrt(rng.random(particles)) * np.where(up, -1.0, 1.0)
        mu = np.where(hit, emitted, rng.uniform(-1, 1, particles))
    return sum_sq / (4 * sum_path) * 3


# ---- Illustrative inputs: polysilicon from silane diluted in nitrogen ------
# Growth is taken as first order in silane. Real silane kinetics saturate: the k
# below suits undiluted silane, and at this dilution the effective k can be about
# ten times larger, which raises both the growth rate and the centre deficit.
temperature = 900.0        # K
pressure_low = 0.3         # Torr
pressure_high = 760.0      # Torr
radius, gap = 7.5, 0.5     # cm
k_wall = 0.2               # cm/s
d_times_p = 760.0          # Torr cm2/s
y_edge = 0.2               # silane mole fraction at the rim
activation = 1.7           # eV
atom_volume = 0.020        # nm3 per silicon atom in the film
silane_mass = 32.12        # atomic mass units
aspect = radius / gap

# ---- Thin-gap law against the full two-dimensional solution ----------------
biot_test = 0.01
phi_test = aspect * np.sqrt(2 * biot_test)
r_fd, wall_fd, centre_two = full_gap_solution(aspect, biot_test, biot_test)
thin_two = 1 / i0(phi_test)
profile_error = np.max(np.abs(
    wall_fd - i0(phi_test * r_fd / aspect) / i0(phi_test)))
mean_fd = np.sum(wall_fd * r_fd) / np.sum(r_fd)
mean_thin = 2 * i1(phi_test) / (phi_test * i0(phi_test))
assert abs(centre_two / thin_two - 1) < 2e-3
assert profile_error < 5e-3
assert abs(mean_fd / mean_thin - 1) < 5e-3

# One inert wall: the factor 2 must become 1.
_, _, centre_one = full_gap_solution(aspect, biot_test, 0.0)
thin_one = 1 / i0(phi_test / np.sqrt(2))
assert abs(centre_one / thin_one - 1) < 5e-3

# ---- The example at both pressures ----------------------------------------
d_low, d_high = d_times_p / pressure_low, d_times_p / pressure_high
phi_low = thiele(radius, gap, k_wall, d_low)
phi_high = thiele(radius, gap, k_wall, d_high)
ratio_low, ratio_high = 1 / i0(phi_low), 1 / i0(phi_high)
mean_low = 2 * i1(phi_low) / (phi_low * i0(phi_low))
mean_high = 2 * i1(phi_high) / (phi_high * i0(phi_high))
biot_low, biot_high = k_wall * gap / d_low, k_wall * gap / d_high

_, _, fd_low = full_gap_solution(aspect, biot_low, biot_low)
_, _, fd_high = full_gap_solution(aspect, biot_high, biot_high)
_, _, fd_coarse = full_gap_solution(aspect, biot_high, biot_high, 150, 10)
assert abs((1 - fd_low) / (phi_low**2 / 4) - 1) < 0.01
large_phi_law = np.sqrt(2 * np.pi * phi_high) * np.exp(-phi_high)
assert abs(large_phi_law / ratio_high - 1 - 1 / (8 * phi_high)) < 0.005

# Finite-gap correction: lowest mode and its first-order expansion.
mode_high = lowest_mode_ratio(aspect, biot_high)
first_order = biot_high * (phi_high * i1(phi_high) / (12 * i0(phi_high)) - 1 / 6)
assert abs(fd_high / mode_high - 1) < 1e-3
assert abs(mode_high / ratio_high - 1 - first_order) < 2e-3

# Pressure at which the centre deficit reaches one per cent.
phi_limit = brentq(lambda p: 1 / i0(p) - 0.99, 1e-3, 1.0)
pressure_limit = phi_limit**2 * d_times_p * gap / (2 * k_wall * radius**2)
_, _, fd_limit = full_gap_solution(
    aspect, k_wall * gap * pressure_limit / d_times_p,
    k_wall * gap * pressure_limit / d_times_p)
assert abs((1 - fd_limit) / 0.01 - 1) < 0.01

# ---- Released hydrogen, if all gases shared one diffusivity ----------------
# Silane diffuses nearly four times faster in hydrogen than in nitrogen. With
# separate diffusivities the released gas slightly reduces the centre deficit,
# so the sign found here does not carry over to silane diluted in nitrogen.
assert abs(ratio_with_released_gas(2.0, 1e-4) * i0(2.0) - 1) < 1e-3
gas_low = ratio_with_released_gas(phi_low, y_edge)
gas_high = ratio_with_released_gas(phi_high, y_edge)
deficit_gain = (1 - gas_low) / (1 - ratio_low)
assert abs(deficit_gain / (1 + y_edge) - 1) < 0.01

# ---- Finite mean free path -------------------------------------------------
mean_speed = 100 * np.sqrt(8 * const.k * temperature
                           / (np.pi * silane_mass * const.atomic_mass))
free_path = 3 * d_low / mean_speed
slip_factor = 1 - 3 * free_path / (8 * gap)
slip_simulated = flight_diffusivity(gap / free_path)
assert abs(slip_simulated - slip_factor) < 0.006
ratio_slip = 1 / i0(phi_low / np.sqrt(slip_factor))

# ---- Centre one kelvin colder than the edge --------------------------------
kb_ev = const.k / const.e
cold_factor = np.exp(-activation / kb_ev * (1 / (temperature - 1) - 1 / temperature))
cold_linear = activation / (kb_ev * temperature**2)
assert abs((1 - cold_factor) / cold_linear - 1) < 0.03
assert 1 - cold_factor > 1 - ratio_low

# ---- Growth rate at the edge -----------------------------------------------
pascal = pressure_low * const.torr
silane_density = y_edge * pascal / (const.k * temperature)          # 1/m3
growth_edge = silane_density * k_wall * 1e-2 * atom_volume * 1e-27 * 1e9 * 60

print("INPUTS (illustrative values, first-order growth)")
print(f"temperature {temperature:.0f} K; pressure {pressure_low} Torr")
print(f"wafer radius {radius} cm; gap {gap} cm; R/s {aspect:.0f}")
print(f"wall velocity k {k_wall} cm/s; D*pressure {d_times_p:.0f} Torr cm2/s")
print(f"silane mole fraction {y_edge}; activation energy {activation} eV")
print(f"film volume per Si atom {atom_volume:.3f} nm3")
print(f"silane molecular mass {silane_mass} u")
print("TEST CASE, full 2D solution against thin-gap law")
print(f"ks/D {biot_test}; phi {phi_test:.4f}")
print(f"two reactive walls: 2D {centre_two:.5f}, thin gap {thin_two:.5f}")
print(f"one reactive wall:  2D {centre_one:.5f}, thin gap {thin_one:.5f}")
print(f"mean/edge growth:   2D {mean_fd:.5f}, thin gap {mean_thin:.5f}")
print(f"largest profile error {profile_error:.5f} of edge value")
print(f"EXAMPLE AT {pressure_low} Torr")
print(f"D {d_low:.1f} cm2/s; ks/D {biot_low:.3e}")
print(f"phi^2 {phi_low**2:.5f}; phi {phi_low:.4f}")
print(f"centre/edge growth {ratio_low:.5f}; 2D solution {fd_low:.5f}")
print(f"centre deficit {100*(1-ratio_low):.3f} %")
print(f"small-phi deficit phi^2/4 {100*phi_low**2/4:.3f} %")
print(f"mean/edge growth {mean_low:.5f}")
print(f"edge growth rate {growth_edge:.3f} nm/min")
print(f"centre growth rate {growth_edge*ratio_low:.3f} nm/min")
print(f"diffusion time R^2/D {radius**2/d_low:.4f} s")
print(f"wall loss rate 2k/s {2*k_wall/gap:.2f} 1/s")
print(f"phi for 1 % deficit {phi_limit:.4f}")
print(f"pressure for 1 % deficit {pressure_limit:.3f} Torr")
print(f"NEGLECTED EFFECTS AT {pressure_low} Torr")
print(f"released H2, if all gases shared one D: centre/edge {gas_low:.5f}; deficit x {deficit_gain:.3f}")
print(f"mean speed {mean_speed:.0f} cm/s; mean free path implied by D {free_path:.4f} cm")
print(f"reaction probability 4k/v {4*k_wall/mean_speed:.2e}")
print(f"D factor: formula {slip_factor:.4f}, flights {slip_simulated:.4f}")
print(f"centre/edge with reduced D {ratio_slip:.5f}")
print(f"centre 1 K colder: wall velocity factor {cold_factor:.4f}")
print(f"wall velocity loss per kelvin {100*(1-cold_factor):.2f} %")
print(f"SAME GAP AT {pressure_high:.0f} Torr, k unchanged")
print(f"D {d_high:.2f} cm2/s; ks/D {biot_high:.3f}; phi {phi_high:.4f}")
print(f"centre/edge: thin gap {ratio_high:.6f}")
print(f"centre/edge: large-phi law {large_phi_law:.6f}")
print(f"centre/edge: lowest mode {mode_high:.6f}, 2D {fd_high:.6f}")
print(f"2D mesh shift on halving cells {100*(fd_high/fd_coarse-1):.3f} %")
print(f"finite-gap change: mode {100*(mode_high/ratio_high-1):.2f} %, "
      f"first order {100*first_order:.2f} %")
print(f"centre/edge with released H2, if all gases shared one D: {gas_high:.6f}")
print(f"mean/edge growth {mean_high:.4f}")
print("success")
```

Running it gives:

```
INPUTS (illustrative values, first-order growth)
temperature 900 K; pressure 0.3 Torr
wafer radius 7.5 cm; gap 0.5 cm; R/s 15
wall velocity k 0.2 cm/s; D*pressure 760 Torr cm2/s
silane mole fraction 0.2; activation energy 1.7 eV
film volume per Si atom 0.020 nm3
silane molecular mass 32.12 u
TEST CASE, full 2D solution against thin-gap law
ks/D 0.01; phi 2.1213
two reactive walls: 2D 0.40244, thin gap 0.40260
one reactive wall:  2D 0.60615, thin gap 0.60727
mean/edge growth:   2D 0.67494, thin gap 0.67573
largest profile error 0.00149 of edge value
EXAMPLE AT 0.3 Torr
D 2533.3 cm2/s; ks/D 3.947e-05
phi^2 0.01776; phi 0.1333
centre/edge growth 0.99557; 2D solution 0.99557
centre deficit 0.443 %
small-phi deficit phi^2/4 0.444 %
mean/edge growth 0.99779
edge growth rate 1.545 nm/min
centre growth rate 1.538 nm/min
diffusion time R^2/D 0.0222 s
wall loss rate 2k/s 0.80 1/s
phi for 1 % deficit 0.2008
pressure for 1 % deficit 0.681 Torr
NEGLECTED EFFECTS AT 0.3 Torr
released H2, if all gases shared one D: centre/edge 0.99469; deficit x 1.199
mean speed 77023 cm/s; mean free path implied by D 0.0987 cm
reaction probability 4k/v 1.04e-05
D factor: formula 0.9260, flights 0.9244
centre/edge with reduced D 0.99522
centre 1 K colder: wall velocity factor 0.9759
wall velocity loss per kelvin 2.41 %
SAME GAP AT 760 Torr, k unchanged
D 1.00 cm2/s; ks/D 0.100; phi 6.7082
centre/edge: thin gap 0.007767
centre/edge: large-phi law 0.007926
centre/edge: lowest mode 0.008039, 2D 0.008041
2D mesh shift on halving cells -0.075 %
finite-gap change: mode 3.50 %, first order 3.49 %
centre/edge with released H2, if all gases shared one D: 0.006841
mean/edge growth 0.2749
success
```
